Fluence for amorphization by randomly placed ion tracks

**Question**

A crystalline layer is implanted with a broad, uniform ion beam at normal incidence. In the model used here, each ion immediately turns a straight cylinder of radius R = 2 nm fully amorphous. The axis of the cylinder lies along the surface normal, and the cylinder runs through the whole layer. The ions land independently of one another, and every position on the surface is equally likely. Amorphous material stays amorphous, and a further hit changes nothing in it. The fluence Φ is the number of ions per unit surface area.

Because all cylinders are parallel and cross the whole layer, the problem is two-dimensional: each ion places a disk of radius R on the surface. Lengths are given in nm and fluences in nm⁻², with a conversion to cm⁻² for the main result.

**(a) A fixed point of the surface is chosen. Find the probability that it is still crystalline after N ions have landed on a large area S.**

*Answer.* The point becomes amorphous if an ion lands at a distance less than R from it. The dangerous landing positions therefore fill a disk centred on the point, with area

a = πR².

The landing position of one ion is uniform over S, so the ion hits this disk with probability

p = a/S

and misses it with probability 1 − p. This holds for points farther than R from the edge of S. The remaining points lie in a strip of width R along the edge, whose share of the area vanishes as S grows, so they are ignored.

The point is still crystalline only if all N ions have missed. The ions are independent, so their miss probabilities multiply:

q = (1 − a/S)^N.

**(b) Find the expected amorphous area fraction f(Φ) for a very large area. Discuss small and large fluence, and find how f grows with Φ.**

*Answer.* The number of ions is N = ΦS. Taking the logarithm of q and using ln(1 − x) = −x − x²/2 − … with x = a/S gives

ln q = ΦS ln(1 − a/S)
= ΦS [−a/S − a²/(2S²) − …]
= −aΦ − a²Φ/(2S) − ….

At fixed Φ, all terms after the first vanish as S → ∞. Hence

q = exp(−aΦ).

The expected crystalline area fraction is the average of q over all points. Since q is the same for every point, the average is q itself, and

f(Φ) = 1 − exp(−aΦ).

For aΦ ≪ 1, expansion of the exponential gives

f = aΦ − (aΦ)²/2 + ….

The first term is the total area of all disks per unit surface area. The second is the leading correction for overlap. For aΦ ≫ 1 the crystalline remainder exp(−aΦ) becomes small, but in this limit of a very large area it is not zero at any finite fluence.

Differentiation shows how the coverage grows:

df/dΦ = a exp(−aΦ) = a(1 − f).

An additional ion always brings a disk of area a, but on average only the fraction 1 − f of that disk falls on crystalline material. The rest is spent on material that is already amorphous.

**(c) Show that 99 percent coverage requires approximately 3.7 × 10¹³ ions/cm².**

*Answer.* Setting f = 0.99 gives

exp(−aΦ) = 1 − 0.99 = 0.01.

Taking the logarithm of both sides,

−aΦ = ln(0.01) = −ln(100),

so that

Φ₉₉ = ln(100)/a = ln(100)/(πR²).

The disk area is

a = π × (2 nm)² = 12.566 nm²,

and therefore

Φ₉₉ = 4.6052/(12.566 nm²) = 0.3665 nm⁻².

Since 1 cm = 10⁷ nm, one square centimetre contains 10¹⁴ nm², and 1 nm⁻² equals 10¹⁴ cm⁻². Thus

Φ₉₉ = 3.665 × 10¹³ ions/cm² ≈ 3.7 × 10¹³ ions/cm².

The rounded fluence gives a coverage of 99.04 percent, so the rounding does no harm.

The limit S → ∞ can be checked on a finite area of 1 µm², that is, 10⁶ nm². Multiplying the miss probabilities ion by ion until at most 1 percent is left crystalline takes 366466 ions, or 0.366466 nm⁻², in agreement with the formula. For points farther than R from the edge, the finite area matters very little. From (1 − p)^N = 0.01, with −ln(1 − p) = p(1 + p/2 + …),

N = ln(100)/[p(1 + p/2 + …)] = ln(100)/p − ln(100)/2 + ….

The correction is about −2.3 ions out of more than 366 thousand. The strip along the edge is left out here, as in part (a). If ions land only inside a square of this size, points in the strip are hit less often, and including them raises the required number by about 0.4 percent. This edge effect also vanishes as S grows.

**(d) A student argues that 99 percent coverage is reached when the disks have a total area of 0.99 S. What fluence does this give, what coverage does it produce, and by what factor is the fluence too small?**

*Answer.* The student's condition is Na = 0.99 S. Dividing by aS gives

Φ = N/S = 0.99/a = 0.99/(12.566 nm²) = 0.0788 nm⁻².

This counts every disk at its full area, as if no two disks overlapped. Equal disks cannot cover 99 percent of a large area in that way, however they are arranged: the densest arrangement without overlap, a triangular lattice, covers only π/(2√3) = 0.907 of it. Random impacts do overlap, and the coverage at this fluence is

f = 1 − exp(−0.99) = 0.628.

About 37 percent of the area is still crystalline. The correct fluence is larger by the factor

[ln(100)/a]/(0.99/a) = 4.6052/0.99 = 4.65.

The radius cancels, so this factor depends on the required coverage alone.

A simulation with random impacts on squares of side 200 nm, in which coverage was found from the distances between impacts and test points, gave 62.79 ± 0.13 percent at the student's fluence and 99.00 ± 0.02 percent at Φ₉₉. The uncertainties are standard errors of the mean over 16 squares. Both values agree with f(Φ).

**(e) Find the probability that a given point has been hit k times. At 99 percent coverage, what fraction of the area has been hit once, and what fraction more than once?**

*Answer.* Here a hit means an ion landing within R of the point. For k hits among N ions, there are N!/[k!(N − k)!] ways to choose which ions hit. Each choice has probability p^k (1 − p)^(N−k), so

P(k) = N!/[k!(N − k)!] × p^k (1 − p)^(N−k).

The mean number of hits is m = Np = Na/S = aΦ. Inserting p = m/N and sorting the factors gives

P(k) = (m^k/k!) × [N(N − 1)…(N − k + 1)/N^k] × (1 − m/N)^N × (1 − m/N)^(−k).

For N → ∞ at fixed m and k, the square bracket tends to 1, because it is a product of k factors that each tend to 1. The third factor tends to exp(−m), as in part (b), and the last tends to 1. The result is the Poisson distribution

P(k) = m^k exp(−m)/k!.

At 99 percent coverage exp(−m) = 0.01, so m = ln(100) = 4.605. Then

P(0) = 0.01,
P(1) = m exp(−m) = 4.605 × 0.01 = 0.046,
P(k ≥ 2) = 1 − 0.010 − 0.046 = 0.944.

About 94 percent of the area has been hit at least twice. This is where the additional ions of part (d) go: a point receives 4.6 hits on average, although one would have been enough.

In the simulation, 4.59 ± 0.05 percent of the area was hit once, in agreement with P(1). The simulated mean number of hits was 4.597 ± 0.004, which is about two standard errors below 4.605. Chance alone produces a deviation of at least this size in roughly one sample out of twenty.

**(f) How does the required fluence change if (i) the coverage is to be 99.9 percent, or (ii) the radius is uncertain by 10 percent?**

*Answer.* For a general required coverage f, solving f = 1 − exp(−aΦ) for Φ gives

Φ = −ln(1 − f)/(πR²).

(i) With 1 − f = 0.001, the ratio to the earlier fluence is

ln(1000)/ln(100) = 3 ln(10)/[2 ln(10)] = 1.5.

Half as many ions again are needed to remove nine tenths of the last crystalline percent. Each further reduction of the crystalline fraction by a factor of ten costs the same additional fluence, ln(10)/a. For comparison, the first half of the surface is covered at

Φ = ln(2)/a = 0.0552 nm⁻²,

which is less than one sixth of Φ₉₉.

(ii) The fluence is proportional to 1/R². A radius 10 percent smaller multiplies it by 1/0.9² = 1.23, and a radius 10 percent larger multiplies it by 1/1.1² = 0.83. The two figures in 3.7 × 10¹³ ions/cm² are therefore meaningful for the stated radius of 2 nm. If R is known only to 10 percent, the fluence lies between about 3.0 × 10¹³ and 4.5 × 10¹³ ions/cm², and the second figure has no meaning.

**(g) The result of part (b) is an expected value. Show that the coverage of one particular large sample lies close to it, and find an upper bound on the spread for an area of 1 µm² at 99 percent coverage.**

*Answer.* Let u(r) = 1 if the point r is crystalline and u(r) = 0 otherwise. The crystalline fraction of the sample is the average of u over S. Its variance is the average, over all pairs of points, of the covariance

C = ⟨u(r)u(r′)⟩ − ⟨u(r)⟩⟨u(r′)⟩.

If the two points are more than 2R apart, their disks do not overlap, and one ion misses both with probability 1 − 2p. Then

C = (1 − 2p)^N − (1 − p)^(2N).

Since (1 − p)² = 1 − 2p + p² is larger than 1 − 2p, this covariance is negative. Distant pairs cannot increase the variance.

For closer pairs, u(r)u(r′) ≤ u(r), because u is never larger than 1. Hence ⟨u(r)u(r′)⟩ ≤ q, and C ≤ q − q² = q(1 − q). For a given point, the close partners fill a disk of radius 2R and area π(2R)² = 4a, which is a fraction 4a/S of the sample. Therefore

variance ≤ (4a/S) q(1 − q).

The spread falls at least as fast as 1/√S, so a large sample has a coverage close to f. With q = 0.01 and S = 10⁶ nm²,

variance ≤ (4 × 12.566/10⁶) × 0.01 × 0.99 = 5.0 × 10⁻⁷.

The standard deviation is therefore below 8 × 10⁻⁴, or 0.08 percentage points of coverage. This is an upper bound, not an estimate of the actual spread, and it is already small compared with the crystalline remainder of 1 percent.

**(h) Two assumptions are now changed, one at a time. (i) A point becomes amorphous only after at least two hits. Find the coverage at the fluence Φ₉₉ of part (c). (ii) One hit is enough, but each amorphous point returns to the crystalline state with a constant probability 1/τ per unit time. The beam delivers J ions per unit area and time. When can 99 percent coverage be reached at all?**

*Answer.* (i) Points with no hit and points with one hit are now both crystalline. With the Poisson distribution of part (e),

f₂ = 1 − P(0) − P(1) = 1 − (1 + m) exp(−m), with m = aΦ.

At Φ₉₉ this is the fraction hit at least twice, 0.944. The crystalline remainder is 5.6 percent instead of 1 percent, so more ions are needed. The two models also differ at low fluence. Expanding to second order,

(1 + m)(1 − m + m²/2) = 1 − m + m²/2 + m − m² + … = 1 − m²/2 + …,

so f₂ = m²/2 + …. The coverage starts quadratically in the fluence, whereas direct amorphization starts linearly. Measuring the coverage at low fluence can therefore distinguish between these two models.

(ii) In a short time dt, the fluence grows by J dt. By part (b), this adds the amorphous fraction aJ(1 − f) dt, while recovery removes f dt/τ. Hence

df/dt = aJ(1 − f) − f/τ = aJ − (aJ + 1/τ) f.

Starting from f = 0, the coverage rises steadily towards the value at which the right-hand side vanishes:

f∞ = aJ/(aJ + 1/τ) = aJτ/(1 + aJτ).

It approaches this value without passing it. To reach 0.99 in a finite time, f∞ must exceed 0.99:

aJτ > 0.99 (1 + aJτ),
0.01 aJτ > 0.99,
aJτ > 99.

The product aJτ is the mean number of hits on a point during one recovery time. If it is 99 or less, no fluence gives 99 percent coverage, however long the implantation lasts. If it is much larger than 99, recovery is negligible while the layer is being covered, and the result of part (c) is regained. In between, the fluence alone does not fix the coverage, because the rate at which the ions arrive matters as well.

Several of the values quoted for the direct-impact model can be compared with the numerical output below.

Calculated quantities

```
cylinder radius: 2.0 nm
cylinder cross-section: 12.5664 nm^2
ln(100): 4.6052
fluence for 99 percent coverage: 0.3665 nm^-2
the same, converted: 3.665e+13 ions/cm^2
rounded to two figures: 3.7e+13 ions/cm^2
coverage at rounded fluence: 99.04 percent
fluence for 50 percent coverage: 0.0552 nm^-2
no-overlap estimate: 0.0788 nm^-2
coverage at no-overlap estimate: 62.84 percent
correct fluence / no-overlap estimate: 4.652
finite area for ion-by-ion count: 1000000 nm^2
ions counted to reach 99 percent: 366466
fluence from that count: 0.366466 nm^-2
simulation: 16 squares of side 200 nm, 30000 test points each
simulated coverage, half-coverage fluence: 49.99 +/- 0.11 percent (formula 50.00)
simulated coverage, no-overlap estimate: 62.79 +/- 0.13 percent (formula 62.84)
simulated coverage, 99 percent fluence: 99.00 +/- 0.02 percent (formula 99.00)
mean hits per point at 99 percent: formula 4.605, simulated 4.597 +/- 0.004
area hit exactly once at 99 percent: formula 4.61, simulated 4.59 +/- 0.05 percent
```
